# Coupled linear-drift memristors from the projector onto a circuit's cycle space: a program that tests the result

```python
"""
Result under test: for memristors with common on/off resistances,
    dw/dt = alpha*w - (1/beta) * inv(I + xi*Omega*W) * Omega * s
w      internal states (0 = on, 1 = off), W = diag(w)
s      voltage sources in series with the memristors
Omega  orthogonal projector onto the cycle space of the circuit graph
xi     (R_off - R_on)/R_on;  alpha relaxation rate;  beta = D^2/mobility
Branch law: dw/dt = alpha*w - R_on*i/beta, resistance R_on*(1 + xi*w).
Independent road: node potentials from Kirchhoff's laws, without cycles.
Quantities are in SI units inside the program, but the tunnel barrier is in eV.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp, trapezoid

rng = np.random.default_rng(7)


def incidence(edges, n_nodes):
    B = np.zeros((n_nodes, len(edges)))
    for k, (tail, head) in enumerate(edges):
        B[tail, k], B[head, k] = 1.0, -1.0
    return B


def cycle_matrix(edges, n_nodes, order):
    """Fundamental cycles of the spanning tree found in the given order."""
    B = incidence(edges, n_nodes)
    label = list(range(n_nodes))
    tree, chords = [], []
    for k in order:
        a, b = label[edges[k][0]], label[edges[k][1]]
        if a == b:
            chords.append(k)
        else:
            tree.append(k)
            label = [a if x == b else x for x in label]
    A = np.zeros((len(chords), len(edges)))
    for row, k in enumerate(chords):
        A[row, k] = 1.0
        A[row, tree] = np.round(np.linalg.solve(B[1:, tree], -B[1:, k]))
    return A


def projector(A):
    return A.T @ np.linalg.solve(A @ A.T, A)


def nodal_currents(B, resistance, s):
    """Kirchhoff's laws solved for node potentials, node 0 grounded."""
    g = 1.0 / resistance
    Br = B[1:]
    p = np.linalg.solve((Br * g) @ Br.T, -Br @ (g * s))
    return g * (s + Br.T @ p)


def response(Omega, w, xi):
    return np.linalg.solve(np.eye(len(w)) + xi * Omega * w, Omega)


def state_rate(w, Omega, s, alpha, beta, xi):
    return alpha * w - response(Omega, w, xi) @ s / beta


# ---------- device parameters: rough values for thin-film oxide switches
R_on, R_off = 1.0e4, 1.0e5
thickness = 10e-9
mobility = 1e-14            # m^2/(V s), equal to 1e-10 cm^2/(V s)
alpha = 1.0
T = 300.0
xi = (R_off - R_on) / R_on
beta = thickness**2 / mobility

# ---------- test graph with several cycles and one dangling branch
edges = [(0, 1), (1, 2), (2, 3), (3, 0), (0, 2), (1, 3), (3, 4),
         (4, 0), (4, 5), (5, 1), (2, 6)]
nN, nE = 7, len(edges)
B = incidence(edges, nN)
A = cycle_matrix(edges, nN, range(nE))
A_other = cycle_matrix(edges, nN, range(nE - 1, -1, -1))
Omega = projector(A)
assert not np.array_equal(np.abs(A), np.abs(A_other))
assert np.allclose(Omega, projector(A_other), atol=1e-12)
assert np.allclose(Omega, np.eye(nE) - np.linalg.pinv(B) @ B, atol=1e-12)
assert abs(np.trace(Omega) - (nE - nN + 1)) < 1e-11

worst_current_error = 0.0
for trial in range(50):
    w = rng.random(nE)
    w[rng.integers(nE)] = 0.0
    w[rng.integers(nE)] = 1.0
    s = rng.normal(size=nE)
    R = R_on * (1 - w) + R_off * w
    i_node = nodal_currents(B, R, s)
    i_formula = response(Omega, w, xi) @ s / R_on
    err = np.max(np.abs(i_formula - i_node)) / np.max(np.abs(i_node))
    worst_current_error = max(worst_current_error, err)
    ev = np.linalg.eigvals(np.eye(nE) + xi * Omega * w)
    assert np.max(np.abs(ev.imag)) < 1e-6
    assert ev.real.min() > 1 - 1e-6 and ev.real.max() < 1 + xi + 1e-6
assert worst_current_error < 1e-10
i_scale = np.max(np.abs(i_node))
assert abs(i_node[-1]) < 1e-10 * i_scale

# sources that are potential differences drive no current
shifted = nodal_currents(B, R, s + B.T @ rng.normal(size=nN))
assert np.allclose(shifted, i_node, atol=1e-10 * i_scale)

# reciprocity, seen in the nodal solution
K_node = np.array([nodal_currents(B, R, e) for e in np.eye(nE)]).T
assert np.allclose(K_node, K_node.T, atol=1e-10 * np.abs(K_node).max())

# first-order response of all currents to a change of states
dw = rng.normal(size=nE)
h = 1e-5
fd = (nodal_currents(B, R_on * (1 + xi * (w + h * dw)), s)
      - nodal_currents(B, R_on * (1 + xi * (w - h * dw)), s)) / (2 * h)
linear = -xi * response(Omega, w, xi) @ (dw * i_node)
assert np.allclose(fd, linear, atol=1e-5 * np.abs(linear).max())

# reversed branch orientations
eta = rng.choice([-1.0, 1.0], size=nE)
eta[0] = -1.0
Omega_flip = eta[:, None] * Omega * eta
i_flip = response(Omega_flip, w, xi) @ (eta * s) / R_on
assert np.allclose(i_flip, nodal_currents(B * eta, R, eta * s),
                   atol=1e-10 * i_scale)

# complementary state variable lam = 1 - w
chi = (R_off - R_on) / R_off
lam = 1 - w
i_lam = np.linalg.solve(np.eye(nE) - chi * Omega * lam, Omega @ s) / R_off
assert np.allclose(i_lam, i_node, atol=1e-10 * i_scale)

# unequal devices, each scaled by its own on resistance: oblique projector
r_on = R_on * rng.uniform(0.5, 2.0, nE)
xi_k = xi * rng.uniform(0.5, 2.0, nE)
i_unequal = nodal_currents(B, r_on * (1 + xi_k * w), s)
P = A.T @ np.linalg.solve((A * r_on) @ A.T, A * r_on)
i_oblique = np.linalg.solve(np.eye(nE) + P * (xi_k * w), P @ (s / r_on))
i_naive = np.linalg.solve(np.eye(nE) + Omega * (xi_k * w),
                          Omega @ (s / r_on))
scale = np.abs(i_unequal).max()
assert np.allclose(P @ P, P, atol=1e-11)
assert np.allclose(i_oblique, i_unequal, atol=1e-10 * scale)
assert np.abs(i_naive - i_unequal).max() > 1e-3 * scale

# ---------- linear drift from the potential inside a film cut in cells
cells, w_film, V_film = 2000, 0.6, 0.5
n_on = round(cells * (1 - w_film))
cell_R = np.where(np.arange(cells) < n_on, R_on, R_off) / cells
potential = V_film * (1 - np.cumsum(cell_R) / cell_R.sum())
field = -np.diff(potential) / (thickness / cells)
front_rate = -mobility * field[n_on // 2] / thickness
i_film = V_film / (R_on * (1 + xi * w_film))
assert abs(front_rate / (-R_on * i_film / beta) - 1) < 1e-8
side_ratio = field[-2] / field[n_on // 2]
assert abs(side_ratio / (1 + xi) - 1) < 1e-8

# ---------- ring of equal devices against its closed solution
ring = [(0, 1), (1, 2), (2, 0)]
Omega_ring = projector(cycle_matrix(ring, 3, range(3)))
s_ring, w_ring, t_ring = np.array([0.9, 0.0, 0.0]), 0.8, 0.05
sol = solve_ivp(lambda t, y: state_rate(y, Omega_ring, s_ring, 0.0,
                                        beta, xi),
                (0, t_ring), [w_ring] * 3, rtol=1e-10, atol=1e-12)
drive = s_ring.sum() / (3 * beta)
closed = (np.sqrt((1 + xi * w_ring)**2 - 2 * xi * drive * t_ring) - 1) / xi
assert np.allclose(sol.y[:, -1], closed, atol=1e-8)

# ---------- worked example: six memristors joining four nodes
bridge = [(0, 1), (1, 2), (2, 0), (1, 3), (3, 0), (2, 3)]
B4 = incidence(bridge, 4)
Om = projector(cycle_matrix(bridge, 4, range(6)))
s4 = np.array([1.0, 0, 0, 0, 0, 0])
w0 = np.array([0.6, 0.5, 0.7, 0.7, 0.5, 0.6])
t_end = 0.03
i_equal = nodal_currents(B4, np.full(6, R_on * (1 + xi * 0.6)), s4)
assert abs(i_equal[5]) < 1e-10 * abs(i_equal[0])
i0 = response(Om, w0, xi) @ s4 / R_on
rate0 = state_rate(w0, Om, s4, alpha, beta, xi)
eig0 = np.sort(np.linalg.eigvals(np.eye(6) + xi * Om * w0).real)
w_step = np.array([0.01, 0, 0, 0, 0, 0])
di = -xi * response(Om, w0, xi) @ (w_step * i0)

run = solve_ivp(lambda t, y: state_rate(y, Om, s4, alpha, beta, xi),
                (0, t_end), w0, rtol=1e-10, atol=1e-12,
                t_eval=np.linspace(0, t_end, 61))
w_end = run.y[:, -1]
assert run.y.min() > 0 and run.y.max() < 1


def nodal_rate(y):
    current = nodal_currents(B4, R_on * (1 - y) + R_off * y, s4)
    return alpha * y - R_on * current / beta


y, steps = w0.copy(), 600
dt = t_end / steps
for _ in range(steps):
    k1 = nodal_rate(y)
    k2 = nodal_rate(y + dt * k1 / 2)
    k3 = nodal_rate(y + dt * k2 / 2)
    k4 = nodal_rate(y + dt * k3)
    y = y + dt * (k1 + 2 * k2 + 2 * k3 + k4) / 6
trajectory_error = np.max(np.abs(y - w_end))
assert trajectory_error < 1e-7

# ---------- size of neglected effects along the example's trajectory
i_run = np.array([nodal_currents(B4, R_on * (1 + xi * x), s4)
                  for x in run.y.T]).T
i_end = i_run[:, -1]
kT = sc.k * T
area = (50e-9)**2
hop, attempt, q_ion = 0.3e-9, 1e13, 2 * sc.e
kappa, eps_fast, eps_static = 3.0, 5.0, 30.0
barrier_eV, breakdown = 1.0, 5e8
E_off = R_off * np.abs(i_run).max() / thickness
E_on = R_on * np.abs(i_run).max() / thickness

E_hop = kT * np.log(q_ion * hop**2 * attempt / (kT * mobility))


def hop_velocity(F):
    tilt = q_ion * hop * F / 2
    return hop * attempt * (np.exp(-(E_hop - tilt) / kT)
                            - np.exp(-(E_hop + tilt) / kT))


assert abs(hop_velocity(1e4) / (mobility * 1e4) - 1) < 1e-6
hop_on = hop_velocity(E_on) / (mobility * E_on)
hop_off = hop_velocity(E_off) / (mobility * E_off)
spread = np.sqrt(2 * mobility * kT / q_ion * t_end)
travel = thickness * (w0[0] - w_end[0])

power = np.max(i_run**2 * R_on * (1 + xi * run.y))
m = 199
lap = 2 * np.eye(m) - np.eye(m, k=1) - np.eye(m, k=-1)
source = power / (area * thickness) / kappa * (thickness / (m + 1))**2
heating = np.linalg.solve(lap, np.full(m, source)).max()
assert abs(heating / (power * thickness / (8 * kappa * area)) - 1) < 1e-6
heat_factor = np.exp(E_hop / sc.k * (1 / T - 1 / (T + heating)))


def trap_lowering(F):
    """Lowering (V) of a Coulomb trap barrier in field F, by search."""
    x = np.geomspace(1e-11, 1e-6, 200001)
    eps = sc.epsilon_0 * eps_fast
    return np.min(sc.e / (4 * np.pi * eps * x) + F * x)


F_start = R_off * i_run[0, 0] / thickness
F_end = R_off * i_run[0, -1] / thickness
low_start, low_end = trap_lowering(F_start), trap_lowering(F_end)
closed_low = np.sqrt(sc.e * F_end / (np.pi * sc.epsilon_0 * eps_fast))
assert abs(low_end / closed_low - 1) < 1e-6
trap_factor = np.exp(sc.e * (low_end - low_start) / kT)

tunnel_ratio = 0.0
for wk, ik in zip(w_end, np.abs(i_end)):
    gap, V_gap = wk * thickness, R_off * wk * ik
    assert V_gap < barrier_eV
    u = np.linspace(0, 3, 60001) * sc.e
    mean_barrier = sc.e * (barrier_eV - V_gap / 2)
    decay = 2 * gap * np.sqrt(2 * sc.m_e * (mean_barrier + u)) / sc.hbar
    J = (4 * np.pi * sc.m_e * sc.e / sc.h**3
         * trapezoid(np.minimum(u, sc.e * V_gap) * np.exp(-decay), u))
    tunnel_ratio = max(tunnel_ratio, J * area / ik)
charging = R_off * sc.epsilon_0 * eps_static * area / thickness


def row(values, digits=4):
    return " ".join(f"{v + 0.0:.{digits}f}" for v in values)


print(f"R_on, R_off (kohm): {R_on/1e3:.0f}, {R_off/1e3:.0f}")
print(f"xi: {xi:.1f}")
print(f"film thickness (nm): {thickness*1e9:.0f}")
print(f"ion mobility (cm2/Vs): {mobility*1e4:.1e}")
print(f"beta (V s): {beta:.4f}")
print(f"alpha (1/s): {alpha:.1f}")
print(f"temperature (K): {T:.0f}")
print("branches (tail-head):", " ".join(f"{a}-{b}" for a, b in bridge))
print("sources (V):", row(s4, 1))
for k in range(6):
    print(f"Omega row {k}:", row(np.round(Om[k], 12), 2))
print("initial w:", row(w0, 2))
print("initial resistance (kohm):", row(R_on * (1 + xi * w0) / 1e3, 1))
print("eigenvalues of I+xi*Omega*W:", row(eig0, 3))
print("initial currents (uA):", row(i0 * 1e6))
print("initial dw/dt (1/s):", row(rate0))
print(f"detector current, all w=0.6 (uA): {abs(i_equal[5])*1e6:.4f}")
print("first-order current change, w[0]+0.01 (uA):", row(di * 1e6, 5))
print(f"run time (ms): {t_end*1e3:.0f}")
print("final w:", row(w_end))
print("final currents (uA):", row(i_end * 1e6))
print(f"largest relative current error: {worst_current_error:.1e}")
print(f"trajectory difference in w: {trajectory_error:.1e}")
print(f"ring: w start, time (ms): {w_ring:.2f}, {t_ring*1e3:.0f}")
print(f"ring: total source (V): {s_ring.sum():.1f}")
print(f"ring: w integrated, closed: {sol.y[0,-1]:.6f}, {closed:.6f}")
print("-- neglected effects, rough inputs --")
print(f"device side (nm): {np.sqrt(area)*1e9:.0f}")
print(f"hop length (nm), attempt rate (1/s): {hop*1e9:.1f}, {attempt:.0e}")
print(f"ion charge (e): {q_ion/sc.e:.0f}")
print(f"heat conductivity (W/mK): {kappa:.0f}")
print(f"permittivity fast, static: {eps_fast:.0f}, {eps_static:.0f}")
print(f"tunnel barrier (eV): {barrier_eV:.1f}")
print(f"breakdown field (MV/cm): {breakdown/1e8:.0f}")
print(f"peak field on, off side (MV/cm): {E_on/1e8:.3f}, {E_off/1e8:.3f}")
print(f"off/on side field ratio: {side_ratio:.2f}")
print(f"peak field/breakdown field: {E_off/breakdown:.2f}")
print(f"hop barrier implied by mobility (eV): {E_hop/sc.e:.3f}")
print(f"hopping/linear speed on, off side: {hop_on:.3f}, {hop_off:.3f}")
print(f"diffusion spread (nm): {spread*1e9:.2f}")
print(f"front travel, branch 0 (nm): {travel*1e9:.2f}")
print(f"peak power (uW): {power*1e6:.2f}")
print(f"peak heating, even source, electrode faces unheated (K): {heating:.2f}")
print(f"hop rate factor from heating: {heat_factor:.3f}")
print(f"trap lowering start, end (eV): {low_start:.3f}, {low_end:.3f}")
print(f"trap emission factor over run, along field: {trap_factor:.2f}")
print(f"tunnel/ohmic current, free mass, zero temperature: {tunnel_ratio:.1e}")
print(f"film charging time (ps): {charging*1e12:.2f}")
print("all good")
```

Running it gives:

```
R_on, R_off (kohm): 10, 100
xi: 9.0
film thickness (nm): 10
ion mobility (cm2/Vs): 1.0e-10
beta (V s): 0.0100
alpha (1/s): 1.0
temperature (K): 300
branches (tail-head): 0-1 1-2 2-0 1-3 3-0 2-3
sources (V): 1.0 0.0 0.0 0.0 0.0 0.0
Omega row 0: 0.50 0.25 0.25 0.25 0.25 0.00
Omega row 1: 0.25 0.50 0.25 -0.25 0.00 0.25
Omega row 2: 0.25 0.25 0.50 0.00 -0.25 -0.25
Omega row 3: 0.25 -0.25 0.00 0.50 0.25 -0.25
Omega row 4: 0.25 0.00 -0.25 0.25 0.50 0.25
Omega row 5: 0.00 0.25 -0.25 -0.25 0.25 0.50
initial w: 0.60 0.50 0.70 0.70 0.50 0.60
initial resistance (kohm): 64.0 55.0 73.0 73.0 55.0 64.0
eigenvalues of I+xi*Omega*W: 1.000 1.000 1.000 5.950 6.400 6.850
initial currents (uA): 7.8513 4.2017 3.6496 3.6496 4.2017 0.5520
initial dw/dt (1/s): -7.2513 -3.7017 -2.9496 -2.9496 -3.7017 0.0480
detector current, all w=0.6 (uA): 0.0000
first-order current change, w[0]+0.01 (uA): -0.05548 -0.02969 -0.02579 -0.02579 -0.02969 -0.00390
run time (ms): 30
final w: 0.3427 0.3667 0.5944 0.5944 0.3667 0.5967
final currents (uA): 10.7302 5.8352 4.8950 4.8950 5.8352 0.9402
largest relative current error: 4.1e-15
trajectory difference in w: 1.2e-10
ring: w start, time (ms): 0.80, 50
ring: total source (V): 0.9
ring: w integrated, closed: 0.593722, 0.593722
-- neglected effects, rough inputs --
device side (nm): 50
hop length (nm), attempt rate (1/s): 0.3, 1e+13
ion charge (e): 2
heat conductivity (W/mK): 3
permittivity fast, static: 5, 30
tunnel barrier (eV): 1.0
breakdown field (MV/cm): 5
peak field on, off side (MV/cm): 0.107, 1.073
off/on side field ratio: 10.00
peak field/breakdown field: 0.21
hop barrier implied by mobility (eV): 0.586
hopping/linear speed on, off side: 1.003, 1.279
diffusion spread (nm): 2.78
front travel, branch 0 (nm): 2.57
peak power (uW): 4.70
peak heating, even source, electrode faces unheated (K): 0.78
hop rate factor from heating: 1.061
trap lowering start, end (eV): 0.301, 0.352
trap emission factor over run, along field: 7.15
tunnel/ohmic current, free mass, zero temperature: 1.8e-12
film charging time (ps): 6.64
all good
```
